When does heat ring? Limits of the Cattaneo equation

Premises

Let T be the temperature deviation from a uniform base, j the heat flux along x, C the heat capacity per volume and k the conductivity. With constant coefficients and no sources,

C T_t = −j_x and τ j_t + j = −k T_x.

Eliminating j gives, with α = k/C,

τ T_tt + T_t = α T_xx.

Stop 1. Which speed can α and τ form?

α has dimensions length²/time. A speed α^a τ^b needs 2a = 1 and b − a = −1, so it scales as √(α/τ). Define

c = √(α/τ), ℓ = √(ατ) = cτ, κ = qℓ.

For a profile of wavenumber q, κ is the one independent dimensionless group made from α, τ and q. Dimensions leave the prefactor of the front speed open, so derive it.

Hold a half-space at T = 0 and T_t = 0, then step its surface to ΔT at t = 0. The Laplace transform, bounded at large x, is

(ΔT/p) exp[−x √((p + τp²)/α)].

At large p the root becomes p/c + 1/(2ℓ) + O(1/p). The first term delays the signal by x/c, so the front speed is c with prefactor 1. The second sets the jump on arrival: ΔT exp(−x/2ℓ). For x ≪ 2ℓ the jump is ΔT(1 − x/2ℓ + …); for x ≫ 2ℓ it is exponentially small.

Stop 2. How does c depend on τ for gray phonons?

Gray phonons share one speed v and one relaxation time τ. Their directional energy density e, with direction cosine μ, obeys

e_t + vμ e_x = −(e − ⟨e⟩)/τ,

where ⟨ ⟩ averages over directions, ⟨e⟩ = CT and j = v⟨μe⟩. Multiply by vμ and average. With the isotropic closure ⟨μ²e⟩ = CT/3,

τ j_t + j = −(Cv²τ/3) T_x.

Hence α = v²τ/3 and c = v/√3: τ cancels.

Stop 3. Will every sinusoidal profile oscillate?

Insert T = A exp(st) cos(qx):

τs² + s + αq² = 0, so sτ = [−1 ± √(1 − 4κ²)]/2.

For κ < 1/2 both roots are real and negative. The amplitude is a sum of two decaying exponentials and crosses zero at most once. At κ = 1/2 it is (a + bt) exp(−t/2τ), with the same bound. For κ > 1/2 the roots are complex and it oscillates while decaying. The threshold is

q_c = 1/(2√(ατ)), or wavelength λ_c = 4πℓ.

Stop 4. For κ ≪ 1, does finite τ slow the diffusive decay?

Write the mode equation as s = −αq² − τs². The last term makes s more negative, so the slow mode decays faster than Fourier's law gives:

Γ = αq²(1 + κ² + …).

The other mode decays at (1 − κ² + …)/τ.

For κ ≫ 1 the envelope is exp(−t/2τ), and the angular frequency is

ω = √(κ² − 1/4)/τ = cq(1 − 1/(8κ²) + …).

Just above the crossover, at κ = 1/2 + δ with 0 < δ ≪ 1, ωτ ≈ √δ: the period diverges at threshold.

Stop 5. If τ doubles, does λ_c double?

That depends on what is held fixed.

• Fixed α: κ ∝ √τ and λ_c ∝ √τ. Small τ gives Γ = αq²(1 + ατq² + …). Large τ gives ω → q√(α/τ), which tends to zero. The crossover is τ = 1/(4αq²).
• Fixed v: κ = qvτ/√3 and λ_c ∝ τ. Small τ gives Γ = (v²τq²/3)(1 + v²τ²q²/3 + …). Large τ gives ω → qv/√3. The crossover is τ = √3/(2vq).

At fixed τ and q, small α or v is diffusive and large α or v is oscillatory; the crossovers are α = 1/(4τq²) and v = √3/(2qτ).

Numbers for a silicon model at 300 K

Take k = 130 W/(m K), compiled by the Ioffe Institute without a stated temperature and assigned here to 300 K. Assume C = 1.6 × 10⁶ J/(m³ K) and τ = 40 ps. The following results belong to this model:

α = 81.2 mm²/s
c = 1430 m/s
v = √3 c = 2470 m/s
ℓ = 57.0 nm
q_c = 8.77 × 10⁶ m⁻¹
λ_c = 716 nm

Predict the behaviour at wavelengths of 5000 nm and 100 nm before reading on.

At 5000 nm, κ = 0.0716: no oscillation. The slow decay time is 7.75 ns, against 7.79 ns from Fourier's law. Raising τ to the crossover would require 1.95 ns at fixed α, but 0.279 ns at fixed v.

At 100 nm, κ = 3.58: the profile oscillates with period 70.9 ps, against the leading estimate λ/c = 70.2 ps. Each period multiplies the envelope by 0.412.

For the stepped surface, the front's jump is 0.416 ΔT at depth 100 nm and 1.55 × 10⁻⁴ ΔT at 1000 nm.